# Normal stiffness of a sinusoidally deformed half-space and film wrinkling

## The number that has to be chosen

A wrinkling calculation for a stiff film on a soft, thick substrate needs one substrate property: the normal traction required to hold a ripple of wavenumber $k$. The short choice is $2\mu k$ per unit amplitude, where $\mu$ is the substrate's shear modulus. Before using it, one has to decide whether the substrate is nearly incompressible and whether the film lets the surface slide. On the porous substrate treated below, using $2\mu k$ overestimates the critical strain of a bonded film by 18%.

The substrate is homogeneous, isotropic and linearly elastic, and fills $z<0$. Slopes are small and the motion is plane strain: nothing moves along $y$ or depends on $y$. The surface displacement is

$$u_z=W\cos kx,\qquad u_x=U\sin kx,\qquad k>0.$$

The tractions exerted on the substrate are $\sigma_{zz}=P\cos kx$ and $\sigma_{xz}=T\sin kx$. Since the outward normal is $+z$, positive $P$ pulls crests upward when $W>0$. The normal stiffness is $K=P/W$, a pressure per length. It depends on what is done tangentially:

- shear-free surface: $T=0$, with $U$ free to adjust;
- tangentially fixed surface: $U=0$, with $T$ supplying the necessary restraint.

## First case: an incompressible substrate

Incompressibility means $\nabla\cdot\mathbf u=0$, and a pressure $p$ enforces it. The stress is $\sigma_{ij}=-p\delta_{ij}+\mu(\partial_i u_j+\partial_j u_i)$, so equilibrium without body forces reads

$$\mu\nabla^2\mathbf u=\nabla p.$$

Taking the divergence gives $\nabla^2p=0$. The part of $p$ that follows the ripple and decays with depth is therefore $p=p_0e^{kz}\cos kx$. Write $u_x=f(z)\sin kx$ and $u_z=g(z)\cos kx$. The vertical equation becomes

$$g''-k^2g=\frac{p_0k}{\mu}e^{kz}.$$

Because $(ze^{kz})''-k^2ze^{kz}=2ke^{kz}$, the decaying solution with $g(0)=W$ is

$$g=(W+d\,kz)e^{kz},\qquad d=\frac{p_0}{2\mu k}.$$

The other homogeneous solution, $e^{-kz}$, grows with depth and is excluded. Incompressibility requires $kf+g'=0$, hence

$$f=-\frac{g'}{k}=-(W+d+d\,kz)e^{kz}.$$

This also satisfies the horizontal equation: $f''-k^2f=-2dk^2e^{kz}=-(kp_0/\mu)e^{kz}$, which is the amplitude of $\partial_xp/\mu$. At the surface $f(0)=U$, so $d=-(U+W)$.

Now evaluate the tractions at $z=0$. With $g'(0)=k(W+d)$ and $p_0=2\mu kd$,

$$P=-p_0+2\mu g'(0)=-2\mu kd+2\mu k(W+d)=2\mu kW.$$

With $f'(0)=-k(W+2d)$,

$$T=\mu[f'(0)-kg(0)]=-2\mu k(W+d)=2\mu kU.$$

The two directions have separated. Setting $T=0$ gives $U=0$, and setting $U=0$ gives $T=0$. The two surface conditions select the same displacement field, with stiffness $2\mu k$. This equality is the feature to follow when compressibility is restored.

## General case: let the volume change

Let $\nu$ be Poisson's ratio, with $-1<\nu<1/2$ for a compressible material of positive shear and bulk moduli. The stress is $\sigma_{ij}=\lambda\Delta\delta_{ij}+\mu(\partial_i u_j+\partial_j u_i)$, where

$$\Delta=\nabla\cdot\mathbf u,\qquad \lambda=\frac{2\mu\nu}{1-2\nu}.$$

Equilibrium is $\mu\nabla^2\mathbf u+(\lambda+\mu)\nabla\Delta=0$. Since $\lambda+\mu=\mu/(1-2\nu)$,

$$\nabla^2\mathbf u=-\frac{1}{1-2\nu}\nabla\Delta.$$

Its divergence is $[1+1/(1-2\nu)]\nabla^2\Delta=0$. The bracket is nonzero, so $\Delta$ is harmonic, as $p$ was. Write its decaying part as $\Delta=\theta k e^{kz}\cos kx$, with $\theta$ a length. The component equations are

$$g''-k^2g=-\frac{\theta k^2}{1-2\nu}e^{kz},\qquad
f''-k^2f=+\frac{\theta k^2}{1-2\nu}e^{kz}.$$

The signs differ because $\partial_x$ turns $\cos kx$ into $-k\sin kx$. The same particular solution as before gives

$$g=(W+d\,kz)e^{kz},\qquad f=(U-d\,kz)e^{kz},\qquad
d=-\frac{\theta}{2(1-2\nu)}.$$

The assumed dilatation must agree with the one calculated from these displacements:

$$kf+g'=ke^{kz}(U-dkz+W+dkz+d)=ke^{kz}(U+W+d).$$

Thus $\theta=U+W+d$. Substituting $\theta=-2(1-2\nu)d$ yields $U+W=-(3-4\nu)d$, or

$$d=-\frac{U+W}{3-4\nu},\qquad
\theta=\frac{2(1-2\nu)(U+W)}{3-4\nu}.$$

As $\nu\to1/2$ at fixed $\mu$, $\theta$ vanishes but $\lambda\theta$ stays finite. That product becomes the negative of the pressure amplitude divided by $k$, and $d$ tends to $-(U+W)$, as found in the first case.

### Surface tractions

For the normal traction, use $g'(0)=k(W+d)$:

$$P=\lambda k\theta+2\mu k(W+d)
=\mu k\left[\frac{4\nu(U+W)}{3-4\nu}+2W-\frac{2(U+W)}{3-4\nu}\right].$$

Over the common denominator, the coefficient of $W$ is $4\nu+2(3-4\nu)-2=4(1-\nu)$, and that of $U$ is $4\nu-2=-2(1-2\nu)$. Therefore

$$P=\frac{\mu k}{3-4\nu}\left[4(1-\nu)W-2(1-2\nu)U\right].$$

For the shear traction, $f'(0)=k(U-d)$, so

$$T=\mu[f'(0)-kW]=\mu k\left[U-W+\frac{U+W}{3-4\nu}\right].$$

Here the coefficient of $U$ is $(3-4\nu)+1=4(1-\nu)$, and that of $W$ is $-(3-4\nu)+1=-2(1-2\nu)$. Hence

$$T=\frac{\mu k}{3-4\nu}\left[4(1-\nu)U-2(1-2\nu)W\right].$$

The cross coefficients are equal, as they must be if both tractions derive from one elastic energy. They carry the factor $1-2\nu$: compressibility is what couples normal to tangential motion.

### The two stiffnesses

For the fixed surface put $U=0$:

$$K_{\rm fix}=\frac{4(1-\nu)}{3-4\nu}\,\mu k,\qquad
T=-\frac{2(1-2\nu)}{3-4\nu}\,\mu kW.$$

For the shear-free surface, $T=0$ gives

$$U=\frac{1-2\nu}{2(1-\nu)}W.$$

Insert this in $P$:

$$K_{\rm free}=\frac{\mu k}{3-4\nu}\left[4(1-\nu)-\frac{(1-2\nu)^2}{1-\nu}\right].$$

The numerator over $1-\nu$ is $4(1-\nu)^2-(1-2\nu)^2=3-4\nu$, so

$$K_{\rm free}=\frac{\mu k}{1-\nu}.$$

A free surface with $W>0$ has $U>0$: material moves away from the crests. Holding it in place requires shear directed toward the crests, which explains the negative $T$. At $\nu=0.30$, the free motion is $U=0.286W$ and the holding shear is $T=-0.444\,\mu kW$.

## Where the two answers meet

Set $\eta=1-2\nu$. Then $1-\nu=(1+\eta)/2$ and $3-4\nu=1+2\eta$, which turns the results into

$$K_{\rm free}=\frac{2\mu k}{1+\eta},\qquad
K_{\rm fix}=2\mu k\,\frac{1+\eta}{1+2\eta}.$$

Subtract each from $2\mu k$:

$$2\mu k-K_{\rm free}=2\mu k\frac{\eta}{1+\eta},\qquad
2\mu k-K_{\rm fix}=2\mu k\frac{\eta}{1+2\eta}.$$

For a compressible material $\eta>0$, so both differences are positive. Each vanishes if and only if $\eta=0$, that is, $\nu=1/2$. So, for each of the two surface conditions, the stiffness equals $2\mu k$ only when the substrate is incompressible.

The difference between the two stiffnesses is

$$K_{\rm fix}-K_{\rm free}
=2\mu k\frac{(1+\eta)^2-(1+2\eta)}{(1+\eta)(1+2\eta)}
=2\mu k\frac{\eta^2}{(1+\eta)(1+2\eta)}.$$

It is quadratic in $\eta$, whereas the departure from $2\mu k$ is linear. Near incompressibility, the choice between sliding and fixing therefore matters much less than the value of $\nu$. With bulk modulus $B=\lambda+2\mu/3$, one has $\eta=\mu/(\lambda+\mu)=3\mu/(3B+\mu)$. Small $\eta$ thus means that shear is much easier than compression.

That "only" holds for these two boundary conditions, not for every surface motion. If the surface is driven with $U=-W$, then $\theta=0$ and no volume changes anywhere. The normal traction is

$$P=\mu k\,\frac{4(1-\nu)+2(1-2\nu)}{3-4\nu}W=2\mu kW$$

for every allowed $\nu$. This motion needs $T=-2\mu kW$, so it is neither of the two cases above.

### A test that does not assume the depth profiles

The elastic energy was minimized numerically with polynomial profiles in depth, leaving $U$ free or setting it to zero. The results in units of $\mu k$ were:

| $\nu$ | free | fixed |
|---:|---:|---:|
| $-0.5$ | 0.66667 | 1.20000 |
| 0 | 1.00000 | 1.33333 |
| 0.3 | 1.42857 | 1.55556 |
| 0.45 | 1.81818 | 1.83333 |
| 0.499 | 1.99601 | 1.99602 |

They agree with the formulas to within $10^{-6}$ in these units. A separate minimization over divergence-free fields gave 2.00000 for both conditions. At $\nu=0.499$, $\eta=0.002$: both stiffnesses lie about 0.2% below $2\mu k$, but they differ from each other by only about $8\times10^{-6}\mu k$.

## Put a film on the surface

Let the film have thickness $h$, Young's modulus $E_f$ and Poisson's ratio $\nu_f$. Its plane-strain modulus and bending stiffness are

$$\bar E=\frac{E_f}{1-\nu_f^2},\qquad D=\frac{\bar Eh^3}{12}.$$

A compressive force $N$ per width acts along $x$. To linear order, a thin plate attached to the substrate obeys $Dw''''+Nw''+Kw=0$. For $w=W\cos kx$ this gives $Dk^4-Nk^2+K=0$. Writing $K=\kappa k$,

$$N(k)=Dk^2+\frac{\kappa}{k}.$$

Bending penalizes short waves and the substrate penalizes long ones. The first wrinkle appears at the minimum:

$$\frac{dN}{dk}=2Dk-\frac{\kappa}{k^2}=0
\quad\Rightarrow\quad k_c^3=\frac{\kappa}{2D}.$$

The second derivative, $2D+2\kappa/k^3$, is positive. Since $\kappa/k_c=2Dk_c^2$, the critical force and strain are

$$N_c=3Dk_c^2,\qquad
\varepsilon_c=\frac{N_c}{\bar Eh}=\frac{(k_ch)^2}{4}.$$

At fixed film properties, $\varepsilon_c\propto\kappa^{2/3}$ and the wavelength is proportional to $\kappa^{-1/3}$. As $\kappa\to0$, both $k_c$ and $N_c$ vanish: an infinitely long unsupported film buckles at arbitrarily small load.

### Which condition does a bonded film impose?

Let the film's midplane move by $U_0\sin kx$. A line normal to the film rotates with it, so the lower face, $h/2$ below the midplane, has displacement $u_0+(h/2)w'$. Its amplitude is

$$U=U_0-\delta W,\qquad \delta=\frac{kh}{2}.$$

Define the substrate coefficients $a=K_{\rm fix}$ and $c=-2(1-2\nu)\mu k/(3-4\nu)$. The film's membrane stiffness is $S=\bar Ehk^2$. Averaged over a wavelength, the stretching and substrate energies per area are one quarter of

$$Q=SU_0^2+a(U^2+W^2)+2cUW.$$

Minimizing over $U_0$ gives $(S+a)U_0=(a\delta-c)W$. If $S\gg a$, then $U_0\approx0$ and $U\approx-\delta W$. The effective normal stiffness is then

$$\frac{Q}{W^2}\approx a+a\delta^2-2c\delta
=K_{\rm fix}\left[1+\delta^2+\delta\frac{1-2\nu}{1-\nu}\right].$$

At onset, using $K_{\rm fix}$ to find $k_c$, we have $\kappa=2Dk_c^3=\bar Eh^3k_c^3/6$, so

$$\frac{S}{a}=\frac{\bar Ehk_c}{\kappa}=\frac{6}{(k_ch)^2}.$$

A bonded film whose wrinkles are long compared with its thickness is therefore close to the fixed case. In the opposite formal limit, $S=0$ and $\delta=0$, minimization gives $a-c^2/a=K_{\rm free}$. The shear-free formula applies when the film can slip without friction yet remains attached in the normal direction, including where the substrate must pull on it.

## Numbers for a tin oxide film

Take a SnO$_2$ transparent-conductor film with rough values $E_f=200$ GPa, $\nu_f=0.30$ and $h=50$ nm. Then

$$\bar E=\frac{200}{1-0.30^2}=219.8\ {\rm GPa},\qquad
D=2.289\times10^{-12}\ {\rm N\,m}.$$

The substrate has $\mu=0.70$ MPa, a rough value for a silicone-like elastomer. The dense version has $\nu=0.499$. A finely porous model has $\nu=0.30$ at the same $\mu$, so the comparison isolates compressibility. Its pores must be much smaller than the wrinkle wavelength for a homogeneous description to apply. Such a value needs high porosity: for empty spherical pores in a nearly incompressible matrix, a differential effective-medium estimate reaches $\nu=0.30$ near 60% porosity, where $\mu$ has fallen to about a fifth of the matrix value, so keeping the same $\mu$ implies a stiffer matrix.

At a wavelength of 10 µm, $k=0.6283$ µm$^{-1}$ and $2\mu k=0.880$ MPa/µm. The dense substrate gives 0.878 MPa/µm under either condition. The porous one gives 0.628 free and 0.684 fixed. Relative to these, $2\mu k$ is too high by 40% and 29%.

For the bonded film on the porous substrate,

$$\kappa=\frac{4(0.70)}{1.80}(0.70\ {\rm MPa})=1.089\ {\rm MPa}.$$

Thus $k_c=[\kappa/(2D)]^{1/3}=0.620$ µm$^{-1}$, the wavelength is 10.1 µm, and

$$\varepsilon_c=\frac{(0.620\times0.050)^2}{4}=2.4\times10^{-4}=0.024\%.$$

The other cases follow in the same way:

| stiffness used | wavelength (µm) | film stress (MPa) |
|---|---:|---:|
| $2\mu k$ | 9.33 | 62.3 |
| dense, fixed | 9.33 | 62.3 |
| porous, free | 10.43 | 49.8 |
| porous, fixed | 10.14 | 52.7 |

The 29% stiffness error becomes an 18% error in critical strain because of the two-thirds power: $(2/1.5556)^{2/3}=1.18$.

The fixed approximation can be checked on the same film. On the porous substrate $S/a$ is about 6250, while $\delta=0.0155$. The bracket above raises the stiffness by about 0.9%. At the minimum of $N(k)$, a small shift of $k$ has no first-order effect, and the substrate supplies two thirds of $N_c$. The force should therefore rise by 0.6%. Minimization with film stretching and midplane offset included gives 0.605%. For the dense substrate the same plate model gives only 0.023%, because the term linear in $\delta$ nearly disappears. Film shear and finite prestrain, which this model omits, contribute at a similar level, so only the smallness of that figure is meaningful.

## What a real coated elastomer changes

The small corrections come first. Transverse shear in the film adds to the bending deflection. With $G_f$ the film's shear modulus and the usual factor 5/6 for a parabolic shear-stress profile, the ratio of shear to bending deflection is $Dk_c^2/(\tfrac56G_fh)=\bar E(k_ch)^2/(10G_f)$. The bending stiffness falls by about this fraction, here 0.03%. A surface tension of 0.05 N/m, a rough value for a polymer-like surface, opposes the compressive force and raises $N_c$ by 1.6% on the dense substrate. A clean oxide surface can carry a stress of order 1 N/m, about a third of $N_c$; it is then no small correction and must be included in the film force. Depth matters when it is about half a wavelength or less. For a clamped bottom half a wavelength down, $K_{\rm fix}$ rises by 11% for the dense substrate and 4% for the porous one. At one wavelength, both increases are below 0.1%. A substrate 1 mm thick has $k_c$ times depth equal to 673, so the half-space is adequate for the ripple stiffness.

On a deep substrate, and with the lower surface tension, temperature has a larger effect than these. In ideal rubber elasticity $\mu$ is proportional to absolute temperature, so a 30 K change about 300 K alters it by 10% and the critical strain by about 7%. Thermal mismatch can matter far more. Suppose the film is stress-free before cooling and the thick substrate contracts more by a rough $3\times10^{-4}$ K$^{-1}$. The resulting strain is equal in both in-plane directions. If the substrate is so thick that the film cannot hold back its contraction, the film force is $\bar Eh(1+\nu_f)$ times the mismatch strain. On the dense substrate onset then requires

$$\Delta T=\frac{2.83\times10^{-4}}{1.30\times3\times10^{-4}\ {\rm K}^{-1}}=0.73\ {\rm K}.$$

With $\mu$ held at its starting value, cooling by 30 K would then give 41 times the onset load if the film stayed flat. A compressive residual stress of 300 MPa, a rough figure for a deposited film, is 4.8 times the onset stress if nothing relaxes it. These are upper limits, because the film and a free-standing substrate share the mismatch. The film's biaxial membrane stiffness is $A_f=E_fh/(1-\nu_f)=14.3$ kN/m. That of a dense substrate of depth $H=1$ mm is $A_s=2\mu(1+\nu)H/(1-\nu)=4.2$ kN/m. The film takes the fraction $A_s/(A_s+A_f)=0.23$ of the mismatch if the sheet is held flat, and $A_s/(A_s+4A_f)=0.07$ if it curls freely with small curvature. Onset then needs 3.2 K or about 11 K of cooling, 30 K gives about 9 or 3 times the onset load, and the residual stress relaxes to 1.1 or 0.33 times the onset stress. If the elastomer is bonded to a rigid carrier, the carrier sets the in-plane strain away from the edges. Where the mismatch does reach the film, loading just to threshold is the assumption most easily violated.

The formulas then still locate the linear threshold, but they do not predict the final amplitude or pattern. A ripple of amplitude $W$ takes up a mean shortening $\langle w'^2\rangle/2=(k_cW)^2/4$. At $W=h$ this equals $\varepsilon_c$, so the film's nonlinear stretching can no longer be neglected, even though the substrate strain scale is then only $k_ch=3.4\%$. Cracking and delamination also lie outside the model.

Take a bonded film much stiffer than its substrate, with wrinkles long compared with the film thickness and an amplitude well below $h$. On a substrate several wavelengths deep, the appropriate choice is then $K_{\rm fix}$ with the measured $\nu$. Replacing it by $2\mu k$ costs a relative stiffness error of $\eta/(1+\eta)$, measured against $K_{\rm fix}$. That is 0.2% for the dense elastomer and 29% for the porous one. The numerical output below gives the remaining digits.

## Calculated quantities

```
Stiffness / (mu k) from energy minimization, and from formula
  nu      free num  free form  fixed num  fixed form
  -0.500   0.66667   0.66667    1.20000    1.20000
   0.000   1.00000   1.00000    1.33333    1.33333
   0.300   1.42857   1.42857    1.55556    1.55556
   0.450   1.81818   1.81818    1.83333    1.83333
   0.499   1.99601   1.99601    1.99602    1.99602
Exactly incompressible, numerical: free 2.00000, fixed 2.00000
nu at which K = 2 mu k: free 1/2, fixed 1/2
Film (rough): E 200 GPa, nu 0.30, h 50 nm
Film plane-strain modulus 219.8 GPa, D 2.289e-12 N m
Substrate: mu 0.70 MPa (rough), nu dense 0.499, porous 0.3
Wavelength 10 um: k 0.6283 1/um, 2 mu k 0.8796 MPa/um
  dense: K_free 0.8779, K_fix 0.8779 MPa/um
  porous: K_free 0.6283, K_fix 0.6842 MPa/um
Porous: free U/W 0.2857, fixed shear T/(mu k W) -0.4444
Porous: 2 mu k too high by 40.0 % (free), 28.6 % (fixed)
Onset of wrinkling: wavelength um, strain %, stress MPa, N_c N/m
  2 mu k law      9.327  0.02837   62.34  3.1172
  dense free      9.333  0.02833   62.26  3.1130
  dense fixed     9.333  0.02833   62.26  3.1130
  porous free    10.433  0.02267   49.82  2.4908
  porous fixed   10.141  0.02399   52.73  2.6363
2 mu k law, porous fixed: critical strain too high by 18.2 %
Neglected effects
  dense: film stretch and offset change N_c by 0.023 %
  porous: film stretch and offset change N_c by 0.605 %
  porous: film membrane / substrate tangential stiffness 6253
  film transverse shear lowers bending stiffness by 0.032 %
  depth 0.5 wavelength: K_fix higher by 10.8586 % dense, 4.0595 % porous
  depth 1.0 wavelength: K_fix higher by 0.0641 % dense, 0.0226 % porous
  substrate 1 mm thick: k_c times depth 673
  surface tension 0.05 N/m (rough) raises N_c by 1.61 %
  substrate strain scale k_c h at amplitude h: 3.37 %
  rubber modulus change, 30 K about 300 K: 10 %
  thermal mismatch 3e-04 1/K (rough): onset after cooling by 0.73 K
  mismatch load for 30 K cooling / onset load: 41
  residual film stress 300 MPa (rough) / onset stress: 4.8
```
